# Why Wannier centres and atomic charges depend on the chosen bands

## Question

I am building a tight-binding model for a transparent conducting oxide from a band-structure calculation. I first made maximally localized Wannier functions from the filled valence bands. They sat near the anions, so I took them to be the anion orbitals of the crystal. I then added the empty cation-like bands and minimized the spread again. The Hamiltonian and the electron density were the same as before, yet the anion-like functions changed shape, their centres moved, and the anion charge I read from them changed.

Has one of the minimizations failed? If not, which set contains the real atomic orbitals, and which charge should I report?

## Answer

Both minimizations can be correct. The spread criterion selects the most compact functions *within the space of bands you supply*. It does not look for atoms. Supply a different space and you have posed a different problem, usually with a different answer. This can be followed completely in one dimension, where the minimum can be constructed explicitly.

### What is minimized

Take a chain of period $a$, a fixed one-electron Hamiltonian $H$, and a group of bands separated by gaps from all others. I assume time-reversal symmetry and spin-paired electrons. Let $P$ project onto the group and let $Q=1-P$. The Wannier functions $|nR\rangle$, with $R$ a lattice vector, are an orthonormal basis of that space, so

$$P=\sum_{mR}|mR\rangle\langle mR| .$$

The spread per cell is

$$\Omega=\sum_n\left[\langle n0|x^2|n0\rangle-\langle n0|x|n0\rangle^2\right].$$

Insert $1=P+Q$ between the two factors of $x$:

$$\langle n0|x^2|n0\rangle=\langle n0|xQx|n0\rangle+\sum_{mR}|\langle mR|x|n0\rangle|^2 .$$

The term $mR=n0$ in the last sum cancels the squared centre. Hence

$$\Omega=\underbrace{\sum_n\langle n0|xQx|n0\rangle}_{\Omega_I}+\sum_n\sum_{mR\ne n0}|\langle mR|x|n0\rangle|^2 .$$

Moving the origin of $x$ by a constant $b$ leaves $PxQ$ unchanged, because $PbQ=bPQ=0$. So $PxQxP$ has the period of the lattice, and its trace per cell, $\Omega_I$, depends on $P$ but not on the basis chosen inside it. The second term is non-negative. It vanishes when the Wannier functions are eigenfunctions of $PxP$, which in one dimension is a single Hermitian operator and can be diagonalized. Its eigenvalues form ladders $x_n+Ra$, since a translation by $a$ adds $a$ to every position.

If these eigenvalues are distinct, the minimizing functions are unique up to a phase (a sign, for real functions), labelling and lattice translation. The minimum is therefore sharp for a given $P$. What changes when bands are added is $P$ itself.

### A chain with two unequal atoms

Let each cell of length $0.50$ nm contain two attractive Gaussian wells of width parameter $0.05$ nm. Well A, the anion-like one, is at $x=0$ with depth $15$ eV. Well B, the cation-like one, is at $0.22$ nm with depth $10$ eV. B thus has an A neighbour at $0.22$ nm on one side and at $0.28$ nm on the other. Two electrons per cell fill the lowest band. The gap above it is $3.19$ eV, and the next gap is $4.98$ eV.

I compare three windows, holding the potential fixed: V is the filled band, C is the next band, and VC is both together. The minimizing functions are:

| Window | Centre (nm) | Spread (nm²) |
|---|---:|---:|
| V | 0.0155 | 0.00784 |
| C | 0.2037 | 0.01723 |
| VC, A-like | −0.0024 | 0.00459 |
| VC, B-like | 0.2217 | 0.00686 |

Adding the empty band moves the anion-like centre by $0.018$ nm and reduces its spread by about 40%. The total spread falls from $0.0251$ nm² for V and C treated separately to $0.0115$ nm² for VC. It could not have risen: the separate V and C functions are one permitted basis of VC, and the joint minimization may also mix the two bands.

Could the difference be incomplete minimization? Two trial departures show what that costs. First, rotate the VC functions by an angle $\theta$ in every cell. With $c=\cos\theta$ and $s=\sin\theta$, the new centres are $c^2x_A+s^2x_B$ and $s^2x_A+c^2x_B$, because the off-diagonal elements of $x$ vanish. The sum of $\langle x^2\rangle$ is unchanged, so the spread grows by the loss in the sum of squared centres:

$$\begin{aligned}
\Delta\Omega&=x_A^2+x_B^2-(c^4+s^4)(x_A^2+x_B^2)-4c^2s^2x_Ax_B\\
&=2c^2s^2(x_B-x_A)^2=\tfrac12\sin^2(2\theta)\,(x_B-x_A)^2 ,
\end{aligned}$$

where $1-c^4-s^4=2c^2s^2$ was used. For $\theta=0.3$ this is $0.0080$ nm², more than the whole spread of the B-like function.

Second, multiply the Bloch states of V by $e^{i\phi\sin ka}$. At the minimum the Berry connection $A(k)=i\langle u_k|\partial_ku_k\rangle$, with $u_k$ the periodic part of the Bloch state, is the constant $x_V$, since its non-constant Fourier coefficients are the off-diagonal elements of $x$. The phase changes it to $x_V-\phi a\cos ka$. By Parseval's theorem the added spread is the variance of this function over $k$, which is $\phi^2a^2/2$. For $\phi=0.5$ it is $0.031$ nm². Direct real-space evaluation of both altered sets gives the same increases. Neither the V nor the VC set is such a partly minimized one: within each, all off-diagonal elements of $x$ vanish to numerical accuracy, which is the condition for the minimum derived above. The V and VC functions are therefore different minima of different problems.

### What happens to the charge

Write the filled-band function in the larger basis:

$$|w_V\rangle=\sum_{nR}c_{nR}|W_{nR}\rangle,\qquad \sum_{nR}|c_{nR}|^2=1,\qquad n=A,B .$$

Let $P_V$ project onto the filled band. Including spin, the number of electrons in $W_n$ is

$$N_n=2\langle W_{n0}|P_V|W_{n0}\rangle=2\sum_R|\langle W_{n0}|w_{V,R}\rangle|^2=2\sum_R|c_{nR}|^2 .$$

The last step uses translation symmetry to move the lattice vector from one function to the other. It follows that $N_A+N_B=2$.

In window V, by contrast, $P_V|w_V\rangle=|w_V\rangle$, so its one function holds two electrons whatever the bonding. That number contains no information about ionicity. Assigning both electrons to atom A because the centre lies near A is an extra convention.

For the chain, $N_A=1.75$ and $N_B=0.25$. If each core has charge $+1$, the apparent charge of A is

- $1-2=-1$ from window V;
- $1-1.75=-0.75$ from window VC.

No electron has moved. The V function contains weight on B, which the first count credits to A and the second credits to B.

A two-level estimate shows the mechanism. In VC the on-site energies are $-6.943$ and $-3.930$ eV, so $\Delta=3.013$ eV. The hoppings are $t_1=-1.274$ eV across the short bond and $t_2=-0.650$ eV across the long one. Keep only these. The largest omitted terms are A–A and B–B hoppings to the next cell, about $0.12$ and $0.16$ eV. They have the same sign, and only their difference alters the A–B level splitting at each $k$, so they change the weights little. At each $k$,

$$|t(k)|^2=t_1^2+t_2^2+2t_1t_2\cos ka,$$

$$E_-(k)=\tfrac12\left[E_A+E_B-\sqrt{\Delta^2+4|t(k)|^2}\right].$$

The weight on B is $\partial E_-/\partial E_B$, because $E_B$ multiplies the B projector in the Hamiltonian:

$$p_B(k)=\frac12\left[1-\frac{\Delta}{\sqrt{\Delta^2+4|t(k)|^2}}\right].$$

At $ka=\pi/8,\,3\pi/8,\,5\pi/8,\,7\pi/8$ this gives $0.188$, $0.161$, $0.107$ and $0.049$. Their mean is $0.126$, close to the full result $N_B/2=0.124$. Hybridization between A and B accounts for the reassigned charge.

When $|t|\ll\Delta$, expansion of the root gives $p_B\simeq|t|^2/\Delta^2$. As the hopping goes to zero the weight on B vanishes, and the window no longer matters for the anion. The present chain is not in that limit: the leading term averages to $(1.274^2+0.650^2)/3.013^2=0.225$, nearly twice the actual weight.

### Why the dipole does not change

Different atomic charges might seem to imply different dipoles. They do not, provided that the charge is kept in its proper cell. Since $w_V$ lies inside VC, and $x$ projected onto VC is diagonal in the functions $W_{nR}$,

$$x_V=\langle w_V|x|w_V\rangle=\sum_{nR}|c_{nR}|^2(x_n+Ra).$$

The main weights of $w_V$ are $0.875$ on the home A-like function, $0.1045$ on the B to its right and $0.0193$ on the B to its left. They give

$$\begin{aligned}
x_V&\approx0.875(-0.0024)+0.1045(0.2217)+0.0193(0.2217-0.50)\\
&\approx0.0157\ \text{nm}.
\end{aligned}$$

Including the remaining small weights gives $0.0155$ nm, the centre found directly from V. If all B weight were placed on the right-hand B, the result would be $0.876(-0.0024)+0.124(0.2217)\approx0.025$ nm. Two atomic charges and the atomic positions in one cell are thus insufficient to recover the dipole.

The individual centres also obey a sum rule. For a group of bands, $\sum_nx_n=(a/2\pi)\int\mathrm{tr}A\,dk$, and a smooth periodic change of basis can alter this only by a multiple of $a$. The V and C states together are a permitted basis of VC, so $x_V+x_C=x_A+x_B$ modulo $a$. Here both sides are $0.2193$ nm.

### Can a band fit or a free atom decide?

A band fit cannot. With every hopping retained, each Wannier Hamiltonian is $H$ restricted to its window, written in another basis. At $ka/2\pi=0.37$ a plane-wave solution puts the valence band at $-7.3596$ eV, and both the one-band and two-band models return that value. Their parameters nevertheless differ: the anion-like on-site energy is $-7.489$ eV in V and $-6.943$ eV in VC. The V function already contains the bonding admixture of B. In VC that admixture is produced by an explicit hopping.

This matters when an interaction is added. A Coulomb integral depends on the shape of the orbital, so a value obtained for one window should not be transferred unchanged to another.

Comparison with an isolated well does not decide either. The ground state of well A alone has squared overlap $0.964$ with the V function and $0.968$ with the A-like VC function. Yet those two have a squared overlap of only $0.875$ with each other. As angles between states, these are $10.9^\circ$, $10.3^\circ$ and $20.7^\circ$. The isolated orbital lies almost midway between the two crystal functions and coincides with neither. This near tie belongs to the chosen parameters; in another chain one set may be clearly closer. Even then, resemblance to a free atom would be a further criterion that you add, not something the spread minimization supplies.

### Quantities that do not depend on this choice

The density is the same in both descriptions, but only if the interference terms are kept:

$$\rho(x)=2\sum_{R'}\Big|\sum_{nR}c_{nR}W_n(x-R-R')\Big|^2 .$$

Replacing this by $\sum_{nR}N_n|W_n(x-R)|^2$ preserves the total charge, because the omitted cross terms integrate to zero by orthogonality. It still misplaces $0.13$ electrons per cell, measured as half the integrated absolute density difference.

You can count electrons in a fixed region instead. Cutting the chain midway between neighbouring wells gives A $1.71$ electrons from either window. That removes the dependence on the Wannier basis, but the cuts are now the convention. The resulting charge, $-0.71$, is a third number rather than a correction of the other two.

A response to atomic motion is different in kind. The dynamical charge of B is the change of cell dipole per unit displacement of B, with A fixed:

$$Z_B^*=1-2\frac{dx_V}{dx_B}.$$

Because the VC weights reproduce $x_V$ for every position of B, both windows give the same $Z_B^*$. For rigid wells and a frozen electronic potential it is $+1.97$, much larger than either static charge, $+1$ or $+0.75$. It implies $dx_V/dx_B=-0.49$: the electron centre moves left when B moves right. If the VC centres simply followed their atoms and the weights stayed fixed, the derivative would be about $+0.12$. The difference comes from the changing weights and shapes, which a static charge does not record.

### How far this carries over to an oxide

The bond length of $0.22$ nm and the gap near $3$ eV are roughly those of In₂O₃. The rest is much simpler than the crystal. The $0.28$ nm bond is long for an In–O neighbour, the formal charges are $+1$ for B and $-1$ for A instead of $+3$ for indium and $-2$ for oxygen, and there is one orbital per atom where oxygen has three $2p$ orbitals. The value $N_A=1.75$ is therefore not a prediction for oxygen in In₂O₃. Three-dimensional coordination and spin-orbit coupling are also absent, and this chain cannot size them.

Some other omissions can be sized:

- **Atomic displacement.** Moving B by $\pm0.005$ nm changes $N_A$ to $1.77$ or $1.74$.
- **Electron interaction.** One elementary charge at the bond distance, screened by a rough relative permittivity of 4, gives an energy of $1.64$ eV. Making well A deeper or shallower by that amount changes $N_A$ to $1.83$ or $1.62$. Because the orbital also samples the shallower flanks of the well, this moves the A–B site-energy difference by only about $1.0$ eV. Shifting the A site energy itself by the full $1.64$ eV in the two-band model gives about $1.86$ or $1.49$. These are sensitivity ranges, not self-consistent calculations. Window V still assigns two electrons in each case.
- **Carriers.** Thermal excitation across the gap at 300 K carries a factor of about $10^{-27}$. Real devices have donors instead. A density of $10^{20}$ cm⁻³ is $0.1$ electron per nm³, against roughly 30 indium atoms per nm³, or about $0.003$ electron per indium. That is small beside the $0.25$ electron moved between labels here. Heavily doped electrodes reach about $10^{21}$ cm⁻³, or $0.03$ electron per indium, roughly an eighth of it. At such densities the bottom of the conduction band is occupied, so the cation-like bands are not strictly empty, and the dipole and dynamical-charge formulas above, which assume an insulator, apply to the undoped host only.

In three dimensions there is a further complication. Since $x$ and $y$ commute,

$$[PxP,PyP]=PyQxP-PxQyP,$$

which need not vanish. The projected coordinates then cannot all be diagonalized together. Some off-diagonal position elements remain, several local minima may exist, and the dipole formula acquires cross terms $c^*_{mR}c_{nR'}\langle W_{mR}|\mathbf r|W_{nR'}\rangle$. If your added bands are entangled with others, the procedure that selects the subspace becomes part of the definition too.

### What to report

Neither set contains *the* atomic orbitals. For bonding or polarization of the filled bands, the valence-only functions are sufficient, because they span exactly the filled states with one function per band. For a model in which anion and cation states must hybridize explicitly, use the larger window. State the bands or energy window, the selection procedure and the localization criterion beside any Wannier charge. Compare charges between structures only when these are the same and the functions keep the same character. If the physical question concerns polarization or its response to displacement, calculate that quantity directly, without passing through an atomic charge. The numerical output below gives the remaining values for the chain.

## Computed results

```
Cell length: 0.50 nm
Well B position, A at zero: 0.22 nm
Gaussian well width parameter: 0.05 nm
Depth of well A: 15.0 eV
Depth of well B: 10.0 eV
Gap between bands 1 and 2: 3.192 eV
Gap between bands 2 and 3: 4.983 eV
Centre, window V: 0.01553 nm
Spread, window V: 0.00784 nm^2
On-site energy, window V: -7.489 eV
Centre, window C: 0.20373 nm
Spread, window C: 0.01723 nm^2
On-site energy, window C: -3.384 eV
Centre, window VC, A-like: -0.00244 nm
Spread, window VC, A-like: 0.00459 nm^2
On-site energy, window VC, A-like: -6.943 eV
Centre, window VC, B-like: 0.22169 nm
Spread, window VC, B-like: 0.00686 nm^2
On-site energy, window VC, B-like: -3.930 eV
Centre shift V minus A-like: 0.01797 nm
Squared overlap of V and A-like functions: 0.8750
Added spread, A-B mixing by 0.3 rad: 0.00801 nm^2
Added spread, V phase amplitude 0.5 rad: 0.03125 nm^2
V hopping to next cell: -0.095 eV
A-B hopping, short bond: -1.274 eV
A-B hopping, long bond: -0.650 eV
Test k times cell length / 2 pi: 0.37
Valence energy at test k, plane waves: -7.35958 eV
Valence energy at test k, one-band model: -7.35958 eV
Valence energy at test k, two-band model: -7.35958 eV
Electrons in V function: 2.0000
Electrons in A-like function: 1.7518
Electrons in B-like functions: 0.2482
Apparent A charge, V assigned to A: -1.0000 e
Apparent A charge, window VC: -0.7518 e
V weight on B at right: 0.1045
V weight on B at left: 0.0193
V centre rebuilt from VC weights: 0.01553 nm
Electrons in fixed A region, from V: 1.7083
Electrons in fixed A region, from VC: 1.7083
Electrons misplaced without interference: 0.1285
Isolated A orbital energy: -7.119 eV
Isolated B orbital energy: -4.023 eV
Isolated A squared overlap with V: 0.9640
Isolated A squared overlap with A-like: 0.9678
Isolated B squared overlap with B-like: 0.9377
Dynamical charge of B, frozen wells: 1.974 e
A-like electrons, B moved +0.005 nm: 1.7654
A-like electrons, B moved -0.005 nm: 1.7361
Screened Coulomb scale, permittivity 4: 1.636 eV
A-like electrons, A deeper by that scale: 1.8303
A-like electrons, A shallower by that scale: 1.6188
Thermal factor exp(-gap/2kT) at 300 K: 1.54e-27
```
